\section*{Ground state of a two-dimensional electron bound to an edge dislocation}

\section*{Setting and conventions}

A straight edge dislocation runs along $Z$. An electron of effective mass $m$ moves in the plane normal to it, in a parabolic isotropic band, with
\begin{equation}
H=-\frac{\hbar^2}{2m}\nabla^2+\frac{p\cos\theta}{r},\qquad p>0 .
\label{H}
\end{equation}
The dipole potential is kept unscreened down to $r=0$ until part (g). States are square-integrable with finite kinetic energy. Free motion along $Z$ adds $\hbar^2k_Z^2/2m$, so a level of (\ref{H}) is the bottom of a one-dimensional subband. Energies are measured from the conduction-band edge far from the line.

\section*{(a) Origin of the potential}

\textbf{Question.} In isotropic elasticity, with Burgers vector $b$ along $X$, Poisson ratio $\nu$ and $r^2=X^2+Y^2$, the displacements are
\begin{align*}
u_X&=\frac{b}{2\pi}\left[\arctan\frac YX+\frac{XY}{2(1-\nu)r^2}\right],\\
u_Y&=-\frac{b}{2\pi}\left[\frac{(1-2\nu)\ln r^2}{4(1-\nu)}+\frac{X^2-Y^2}{4(1-\nu)r^2}\right].
\end{align*}
The band edge shifts by $D$ times the dilatation. Find $p$.

\textbf{Answer.} The two derivatives are
\begin{align*}
\partial_Xu_X&=\frac{b}{2\pi}\left[-\frac{Y}{r^2}+\frac{Y(Y^2-X^2)}{2(1-\nu)r^4}\right],\\
\partial_Yu_Y&=\frac{b}{2\pi}\left[-\frac{(1-2\nu)Y}{2(1-\nu)r^2}+\frac{2X^2Y}{2(1-\nu)r^4}\right].
\end{align*}
In the sum, the $r^{-4}$ terms combine through $Y^2-X^2+2X^2=r^2$:
\[
\partial_Xu_X+\partial_Yu_Y=\frac{bY}{2\pi r^2}\left[-1+\frac{1-(1-2\nu)}{2(1-\nu)}\right]
=-\frac{b}{2\pi}\,\frac{1-2\nu}{1-\nu}\,\frac{\sin\phi}{r},
\]
where $Y=r\sin\phi$. For $D>0$ put $\theta=\phi+\pi/2$, so that $\cos\theta=-\sin\phi$; for $D<0$ put $\theta=\phi-\pi/2$, so that $\cos\theta=\sin\phi$. Either choice gives (\ref{H}) with
\begin{equation}
p=\frac{|D|\,b\,(1-2\nu)}{2\pi(1-\nu)} .
\label{p}
\end{equation}
The attractive side is $\theta=\pi$. It is the compressed side if $D>0$ and the stretched side if $D<0$.

\section*{(b) Scaling and the virial theorem}

\textbf{Question.} Remove all parameters from (\ref{H}), and relate the mean kinetic and potential energies of a bound state to its energy.

\textbf{Answer.} Replace $r$ by $ar$. The kinetic term acquires the factor $\hbar^2/(2ma^2)$ and the potential the factor $p/a$. They are equal if
\begin{equation}
a=\frac{\hbar^2}{2mp},\qquad \frac pa=\frac{2mp^2}{\hbar^2},
\label{units}
\end{equation}
and then
\begin{equation}
\left(-\nabla^2+\frac{\cos\theta}{r}\right)\psi=E\psi .
\label{se}
\end{equation}
Every level is a pure number times $2mp^2/\hbar^2$, so it grows as $mp^2$.

For a normalized bound state, the stretched function $\lambda\psi(\lambda\mathbf r)$ has energy $\lambda^2\langle T\rangle+\lambda\langle V\rangle$. This is stationary at $\lambda=1$, so $2\langle T\rangle+\langle V\rangle=0$. With $E=\langle T\rangle+\langle V\rangle$ it follows that $\langle V\rangle=2E$ and $\langle T\rangle=-E$.

\section*{(c) A matrix whose eigenvalue is the decay constant}

\textbf{Question.} Let $E=-\kappa^2$, $x=2\kappa r$ and
\[
S_{nm}=r^me^{-\kappa r}L_n^{(2m)}(x)\cos m\theta .
\]
Turn (\ref{se}) into a matrix problem without any adjustable length, and show that truncating it gives an upper bound to the ground-state energy.

\textbf{Answer.} For a radial function $r^mg(r)$ the Laplacian gives $r^m[g''+(2m+1)g'/r]$. With $g=e^{-\kappa r}L(x)$ and primes on $L$ denoting $d/dx$,
\begin{align*}
g'&=e^{-\kappa r}(2\kappa L'-\kappa L),\\
g''&=e^{-\kappa r}(4\kappa^2L''-4\kappa^2L'+\kappa^2L).
\end{align*}
The last term of $g''$ cancels against $-\kappa^2g$. Writing $4\kappa^2=(2\kappa/r)x$,
\[
(\nabla^2-\kappa^2)S=\frac{2\kappa}{r}r^me^{-\kappa r}\cos m\theta
\left[xL''+(2m+1-x)L'-\tfrac{2m+1}{2}L\right].
\]
Laguerre's equation replaces the first two terms in the bracket by $-nL$. Hence
\begin{equation}
(-\nabla^2+\kappa^2)S_{nm}=\frac{\kappa\,q_{nm}}{r}S_{nm},\qquad q_{nm}=2n+2m+1 .
\label{sturm}
\end{equation}
The factor $1/r$ is the one that the potential carries. It also cancels the $r$ of the area element, so the natural inner product is $\int dx\,d\theta$. In it the orthonormal functions are $u_{nm}(x)\Theta_m(\theta)$, with
\[
u_{nm}=\sqrt{\frac{n!}{(n+2m)!}}\;x^me^{-x/2}L_n^{(2m)}(x),
\]
$\Theta_0=1/\sqrt{2\pi}$ and $\Theta_m=\cos m\theta/\sqrt\pi$ for $m>0$.

The ground state is non-degenerate and has no nodes, so it is even in $\theta$ and cosines suffice. Expand it with coefficients $c$ in these functions, insert (\ref{sturm}) into $(-\nabla^2+\kappa^2)\psi=-(\cos\theta/r)\psi$, and project:
\begin{equation}
\kappa\,Qc=-Cc,\qquad Q=\mathrm{diag}(q_{nm}),
\label{gen}
\end{equation}
where $C$ is the matrix of $\cos\theta$. With $d=Q^{1/2}c$ this becomes
\begin{equation}
\kappa\,d=-Q^{-1/2}CQ^{-1/2}d .
\label{mat}
\end{equation}
The matrix does not contain $\kappa$, so one diagonalization yields the levels that are even in $\theta$. The odd levels would need the functions $\sin m\theta$. Since $\cos\theta$ couples $m$ to $m\pm1$, changing the sign of all odd-$m$ functions changes $C$ into $-C$. The spectrum is therefore symmetric about zero, and the ground state belongs to the largest eigenvalue.

Let a truncated matrix have largest eigenvalue $\kappa_N$ with vector $c$, and build $\psi$ from the functions with $\kappa=\kappa_N$. Then $\langle\psi|-\nabla^2+\kappa_N^2+\cos\theta/r|\psi\rangle$ is proportional to $c^T(\kappa_NQ+C)c=0$. The mean energy of this $\psi$ is thus $-\kappa_N^2$, and the variational principle gives $E_0\le-\kappa_N^2$. Enlarging the basis cannot lower the largest eigenvalue, so the bound can only improve.

\section*{(d) Matrix elements}

\textbf{Question.} Find the elements of $C$ in closed form.

\textbf{Answer.} From $\cos\theta\cos m\theta=\frac12[\cos(m+1)\theta+\cos(m-1)\theta]$, the angular factor between $m$ and $m+1$ is $\alpha_0=\pi/(\sqrt{2\pi}\sqrt\pi)=1/\sqrt2$ for $m=0$ and $\alpha_m=1/2$ for $m>0$. The radial integral is
\[
I=\int_0^\infty x^{2m+1}e^{-x}L_n^{(2m)}L_{n'}^{(2m+2)}dx .
\]
Both polynomials can be written in those of order $2m+1$, which are orthogonal under this weight with norm $h_k=(k+2m+1)!/k!$:
\[
L_n^{(2m)}=L_n^{(2m+1)}-L_{n-1}^{(2m+1)},\qquad
L_{n'}^{(2m+2)}=\sum_{k=0}^{n'}L_k^{(2m+1)} .
\]
If $n'\ge n$ both terms of the first identity meet a partner and $I=h_n-h_{n-1}$. If $n'=n-1$ the second alone does, and $I=-h_{n-1}$. For smaller $n'$, $I=0$. Since
\[
h_n=\frac{(n+2m)!}{n!}(n+2m+1),\qquad h_{n-1}=\frac{(n+2m)!}{n!}\,n,
\]
the normalized radial element is
\begin{equation}
J^{(m)}_{nn'}=\sqrt{\frac{(n+2m)!\,n'!}{n!\,(n'+2m+2)!}}\times
\begin{cases}2m+1,&n'\ge n,\\-n,&n'=n-1,\\0,&n'<n-1,\end{cases}
\label{J}
\end{equation}
and the element of $C$ is $\alpha_mJ^{(m)}_{nn'}$.

\section*{(e) Bounds by hand}

\textbf{Question.} Use the two functions $(n,m)=(0,0)$ and $(0,1)$ to show that a bound state exists. Find also a lower bound to $E_0$.

\textbf{Answer.} Equation (\ref{J}) gives $J^{(0)}_{00}=1/\sqrt2$, so the element of $C$ is $\frac1{\sqrt2}\cdot\frac1{\sqrt2}=\frac12$. With $q_{00}=1$ and $q_{01}=3$ the matrix (\ref{mat}) has off-diagonal elements $-1/(2\sqrt3)$ and a zero diagonal. Its largest eigenvalue is $\kappa=1/(2\sqrt3)$, and $E=-1/12\approx-0.0833$. The potential vanishes at infinity, so a negative mean energy implies a bound state, although the angular average of the potential is zero. Mixing $m=0$ with $m=1$ moves charge to the attractive side.

For the lower bound, $\cos\theta/r\ge-1/r$. By (\ref{sturm}) with $n=m=0$, the nodeless function $e^{-\kappa r}$ solves the problem with potential $-1/r$ when $\kappa=1$, so the ground energy there is $-1$. Therefore $-1\le E_0\le-1/12$.

\section*{(f) The ground-state energy}

\textbf{Question.} Diagonalize (\ref{mat}) numerically, establish how the error falls with basis size, and decide whether the proposed value $-0.139$ is right to its last decimal.

\textbf{Answer.} With $N$ radial functions in each channel $m=0,\dots,12$:
\begin{center}
\begin{tabular}{cc}
$N$ & $E\;(2mp^2/\hbar^2)$\\
15 & $-0.137525$\\
30 & $-0.137691$\\
60 & $-0.137734$\\
120 & $-0.137745$
\end{tabular}
\end{center}
Stopping at $m=8$ instead, at $N=60$, changes nothing visible at this precision. The remaining error is radial.

Its law follows from the behaviour at the origin. There $\psi\approx\psi(0)$, and the $m=1$ part $f(r)\cos\theta$ obeys $f''+f'/r-f/r^2=\psi(0)/r$ to leading order. The solution is $f=\frac12\psi(0)\,r\ln r$ plus a term linear in $r$, as substitution shows. The logarithm is what polynomials represent slowly. Its coefficient on $u_{n1}$ contains, by Rodrigues' formula and $n$ integrations by parts,
\[
\int_0^\infty x^2e^{-x}L_n^{(2)}\ln x\,dx
=\frac{(-1)^n}{n!}\int_0^\infty x^{n+2}e^{-x}\frac{d^n\ln x}{dx^n}\,dx=-\frac2n ,
\]
because $d^n\ln x/dx^n=(-1)^{n-1}(n-1)!\,x^{-n}$. The normalization supplies another factor of about $1/n$, so $c_n\propto n^{-2}$. The energy error is quadratic in the missing coefficients, weighted by $q\approx2n$. It scales as $\sum_{n\ge N}n\cdot n^{-4}\propto N^{-2}$. Doubling $N$ should then divide successive shifts by 4 at large $N$; the last two shifts have the ratio 3.93.

An $N^{-2}$ error leaves one third of the last shift to come:
\[
E_0\approx-0.137745-\tfrac13(0.137745-0.137734)\approx-0.13775 .
\]

The matrix energies are upper bounds, and the extrapolation rests on the assumed error law, so the result is checked by an independent method. With $r=e^s$ one has $r^2\nabla^2=\partial_s^2+\partial_\theta^2$, and (\ref{se}) times $r^2$ reads
\[
\left(-\partial_s^2-\partial_\theta^2+e^s\cos\theta\right)\psi=E\,e^{2s}\psi ,
\]
which has no singular coefficient. Finite differences for $10^{-3}<r<80$, extrapolated from grids of $300\times20$ and $600\times40$ points, also give $-0.13775$, differing from the matrix result by $1.4\times10^{-6}$. The next even level is $-0.0412$ by both methods. The grid state has $\langle V\rangle=-0.2755=2E_0$, as part (b) requires, and doubling $p$ multiplies the grid energy by 4.000. Hence
\begin{equation}
E_0=-0.13775\,\frac{2mp^2}{\hbar^2} .
\label{E0}
\end{equation}
The proposed $-0.139$ is near, but it is too deep by 0.00125, or 0.9\% of its own size. That gap is far larger than the disagreement of the two methods. To three decimals the level is $-0.138$.

\section*{(g) An indium oxide channel}

\textbf{Question.} Indium oxide, In$_2$O$_3$, serves as a transistor channel that can be placed among the interconnect layers. Take $m=0.2\,m_e$, $|D|=5$ eV, $b=0.9$ nm, $\nu=0.3$, relative permittivity 9, gap 2.9 eV and $T=300$ K. Find the level and its size, then estimate the effects of the core, of carriers and of the other main omissions.

\textbf{Answer.} The conduction minimum is s-like and isotropic, which is why the dilatation is the strain that enters. The crystal is centrosymmetric, so there is no piezoelectric potential. From (\ref{p}) and (\ref{units}),
\[
p=\frac{5\times0.9\times0.4}{2\pi\times0.7}=0.409\ \mathrm{eV\,nm},\qquad a=0.466\ \mathrm{nm},\qquad \frac pa=0.879\ \mathrm{eV}.
\]
The ideal level is $-0.13775\times0.879=-0.121$ eV. The mean radius is $3.95\,a=1.84$ nm, about two Burgers vectors.

\emph{Core.} Replacing $1/r$ by $r/(r^2+c^2)$ removes the singularity. For $c=0.225$ nm the level is $-0.100$ eV, and for $c=0.45$ nm it is $-0.084$ eV: the binding falls by 17\% and 31\%. The length $c$ is an assumption, and this spread shows the effect of smoothing only. A real core also has a short-range potential of its own, which can move the level beyond this range in either direction.

\emph{Screening.} Let $U$ be the total potential energy. In linear response the carrier density changes by $-(\partial n/\partial\mu)U$, and Poisson's equation gives $\nabla^2U=k^2U$ away from the line, with $k^2=(e^2/\epsilon)\,\partial n/\partial\mu$; the bare dipole drops out because it is harmonic there. The donor charge is taken as uniform. If it is diluted by the dilatation, a weak $1/r$ tail remains, which moves the level at $10^{20}$ cm$^{-3}$ found below by about 0.004 eV, down for $D>0$ and up for $D<0$. For $U=f(r)\cos\theta$,
\[
f''+\frac{f'}r-\left(\frac1{r^2}+k^2\right)f=0 .
\]
The decaying solution that joins $p/r$ at small $r$ is $f=p\,k\,K_1(kr)$, since $xK_1(x)\to1$. With the singular core retained:
\begin{center}
\begin{tabular}{ccc}
$n$ (cm$^{-3}$) & $1/k$ (nm) & level (eV)\\
$10^{18}$ & 3.86 & $-0.097$\\
$10^{20}$ & 1.14 & $-0.033$
\end{tabular}
\end{center}
The binding falls by 20\% and 73\%. These are estimates. At the mean radius of the ideal state $p/r=0.22$ eV, and screening at $10^{18}$ cm$^{-3}$ reduces this only to 0.19 eV. That is well above the thermal energy of 0.026 eV, so linear response is not controlled at the lower density. At $10^{20}$ cm$^{-3}$ it fails within about 0.8 nm of the line, where the screened potential exceeds the Fermi energy. The electron gas also responds more weakly at short wavelengths than assumed here; allowing for this within linear response deepens the level at $10^{20}$ cm$^{-3}$ to about $-0.037$ eV.

\emph{Occupation and charge.} The bulk chemical potential lies 0.017 eV below the band edge at $10^{18}$ cm$^{-3}$ and 0.39 eV above it at $10^{20}$ cm$^{-3}$. In both cases the subband bottom is below it, so the line would hold electrons, and their repulsion is missing from (\ref{H}). At $10^{18}$ cm$^{-3}$ the screened level lies 0.080 eV below the chemical potential. Filling the subband with the level held fixed gives about $(2/\pi)\sqrt{2m\times0.080\ \mathrm{eV}}/\hbar\approx0.4$ electrons per nm. This line density times $e^2/(2\pi\epsilon)$ is 0.13 eV, more than the binding, so the level and its filling would have to be found together. A core charge of $0.1e$ per 0.9 nm has the energy scale 0.036 eV, times a logarithm of a ratio of lengths. That is already 29\% of the ideal binding. Negative charge raises the level and positive charge lowers it.

\emph{Smaller or conditional effects.} The mean kinetic energy is 4\% of the gap, but this ratio alone does not set the size of nonparabolic corrections. The leading one contains the mean square kinetic energy, which diverges logarithmically for the unsmoothed core, so it depends on the core length $c$. Its rough size, the mean square kinetic energy divided by the gap, is 0.004 eV for $c=0.45$ nm and 0.011 eV for $c=0.225$ nm, or 5\% and 11\% of the respective bindings. The largest dilatation at the mean radius is 4.5\%. About 38\% of the ideal mean potential energy comes from within 0.82 nm of the line, where the largest dilatation exceeds 10\%. Linear elasticity and a constant $D$ are doubtful there, so the ideal level is an estimate. The ideal binding is 4.7 times the thermal energy. A field $F$ normal to the line can pull the electron outward on the attractive side. The potential energy along $\theta=\pi$ is then $-p/r-eFr$, with maximum $-2\sqrt{peF}$. This falls to the ideal level at $eF=E_0^2/(4p)$, or $F=0.09$ MV/cm. This is only an order of magnitude: the field also lowers the level, which delays the opening of the barrier, while tunnelling allows escape before it opens. Including the first-order lowering moves the threshold to about 0.12 MV/cm. Gate fields in a transistor can be of order 1 MV/cm, well above this, and the field-free level then does not apply. (The field scale of 0.66 MV/cm in the output is a different quantity, the binding divided by the mean radius.)

\emph{Comparison with the real case.} The mass, permittivity and gap are rough typical values, and $b$ is close to half the body diagonal of the cubic cell. The deformation potential is the least certain input. Since $E_0\propto D^2$, a value 20\% larger deepens the ideal level by 44\%. Deposited channels can be only a few nanometres thick, comparable with the orbit, and may be amorphous, in which case an isolated straight dislocation is not defined. In a crystalline channel doped to $10^{20}$ cm$^{-3}$ the unscreened potential clearly fails: among the level shifts computed here, each with the others absent, the one from screening is the largest, from $-0.121$ to $-0.033$ eV. The repulsion of electrons held by the line was only estimated, and may matter as much. Coupling to the polar optical phonons of this ionic crystal is left out altogether. The corrections should not simply be added.

\section*{(h) The metal line}

\textbf{Question.} Would the same state control conduction in a copper-like line? Use free electrons with $n=8.5\times10^{22}$ cm$^{-3}$, $b=0.256$ nm and $\nu=0.34$.

\textbf{Answer.} The Fermi energy is 7.05 eV. It varies as $n^{2/3}$, so where the electrons neutralize an ion lattice dilated by $\Delta$, it changes by $-\frac23E_F\Delta$ when measured from the local band bottom. The chemical potential is uniform, so the band bottom itself must shift by $+\frac23E_F\Delta$. This gives $D=\frac23E_F=4.70$ eV, with screening already included. Then
\[
p=\frac{4.70\times0.256\times0.32}{2\pi\times0.66}=0.0928\ \mathrm{eV\,nm},\qquad a=0.410\ \mathrm{nm}.
\]
With the $1/r$ form kept down to the line, the level is just 0.031 eV below the band bottom, hence about 7 eV below the Fermi level. Screening does not remove the tail of this potential, because neutrality is what sets it. In linear response $\nabla^2U=k^2(U-\frac23E_F\Delta)$, and since $\Delta$ is harmonic away from the line, the solution without a singularity there is $U=\frac23E_F\Delta\,[1-krK_1(kr)]$. The potential is thus weakened within a few screening lengths, where $1/k=0.055$ nm or 0.13 of $a$: the bracket is 0.40 at $r=1/k$, 0.72 at $2/k$ and 0.88 at $3/k$. This reduces the binding only from 0.031 to 0.030 eV. The state is filled and far from the Fermi energy, so within this estimate the answer is no. Current is carried by electrons near the Fermi energy, and the effect of the dislocation on them is a scattering problem with a screened potential and a real core. The one-electron bound state of (\ref{H}) is a fair starting point only where carriers are so few that screening is weak and the line itself stays nearly empty. The Fermi level must then lie below the bound level by several times the thermal energy. The oxide at $10^{18}$ cm$^{-3}$ does not meet this condition, as part (g) shows; a density near $10^{15}$ cm$^{-3}$ or below is needed at 300 K. With the level held fixed, the line holds about 0.07 electrons per nm at $10^{16}$ cm$^{-3}$ and 0.01 at $10^{15}$ cm$^{-3}$. Most of the values used in parts (e) to (h) can be read in the numerical output that follows.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Energies in units of 2mp^2/hbar^2, lengths in a = hbar^2/(2mp)
two-function energy: -0.08333
matrix energy, N = 15 radial functions, m = 0..12: -0.137525
matrix energy, N = 30 radial functions, m = 0..12: -0.137691
matrix energy, N = 60 radial functions, m = 0..12: -0.137734
matrix energy, N = 120 radial functions, m = 0..12: -0.137745
ratio of successive shifts on doubling N: 3.93
shift from m_max 12 to 8 at N = 60: 1.7e-16
ground level, extrapolated: -0.13775; kappa: 0.3711
ground level, independent grid: -0.13775
disagreement of the two methods: 1.4e-06
level minus posed -0.139: 0.00125 (0.90 %)
second even level, matrix: -0.04116; grid: -0.04116
mean radius: 3.951 a; mean potential: -0.2755
energy ratio when p is doubled (grid): 4.0001
In2O3 channel, rough inputs:
mass 0.2 m_e; D 5.0 eV; b 0.9 nm; nu 0.3
relative permittivity 9.0; gap 2.9 eV; T 300 K
p: 0.4093 eV nm; a: 0.4655 nm; energy unit: 0.8792 eV
ideal ground level: -0.1211 eV; mean radius: 1.839 nm
level with core smoothed over 0.225 nm: -0.1004 eV
level with core smoothed over 0.450 nm: -0.0840 eV
n = 1e+18 cm^-3: screening length 3.855 nm, mu - Ec -0.0169 eV
   screened ground level: -0.0968 eV
n = 1e+20 cm^-3: screening length 1.143 nm, mu - Ec 0.3914 eV
   screened ground level: -0.0332 eV
core charge 0.1 e per 0.9 nm, energy scale: 0.0356 eV
mean kinetic energy / gap: 0.0418
peak dilatation at mean radius: 4.45 %
thermal energy: 0.0259 eV; binding / thermal: 4.68
field scale |E0|/(e mean radius): 0.66 MV/cm
Copper-like free-electron metal, rough inputs:
n 8.5e+22 cm^-3; b 0.256 nm; nu 0.34
Fermi energy: 7.049 eV; D = 2E_F/3: 4.700 eV
p: 0.0928 eV nm; a: 0.4104 nm; screening length: 0.0553 nm
unscreened ground level from band bottom: -0.0312 eV
\end{verbatim}
